# Why the Caroli trace gives a Fermi liquid's zero-temperature linear conductance: test program

```python
"""Result under test: for an interacting Fermi-liquid region between two free
leads, the zero-temperature linear conductance is
    (2e^2/h) Tr[Gamma_L G^r(E_F) Gamma_R G^a(E_F)]
with the interacting equilibrium G^r, while at finite temperature or bias a
collision current of relative order T^2 or V^2 is missing from the trace.

Symbols: filled = -i G^<, empty = i G^>, s_in and s_out = interaction in- and
out-scattering matrices, s_ret = retarded self-energy beyond Hartree-Fock.
Energies are in meV, E_F = 0. A current per spin in units of (e/h) meV divided
by the bias in mV is the spin-summed conductance in units of 2e^2/h.
The self-energy is second order in U, self-consistent and current-conserving.
Matrix functions of energy have shape (site, site, energy), in FFT order.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import expit

# The step must not exceed the lowest kT: thermal functions are then summed
# with exponentially small error. The wide range limits the wrap-around of
# spectral tails on the periodic grid, which causes spurious collisions. The
# finite grid still leaves an error of about 0.00005 in the double-dot G.
N_GRID = 2**14
DW = 0.005
W = np.fft.fftfreq(N_GRID) * N_GRID * DW
HALF_BAND = N_GRID * DW / 2
STEP = np.zeros(N_GRID)
STEP[1:N_GRID // 2] = 1.0
STEP[0] = STEP[N_GRID // 2] = 0.5
KB = sc.k / sc.e * 1e3          # meV per kelvin


def mul(a, b):
    return np.einsum('ijw,jkw->ikw', a, b)


def dagger(a):
    return a.conj().transpose(1, 0, 2)


def inverse(m):
    if m.shape[0] == 1:
        return 1 / m
    det = m[0, 0] * m[1, 1] - m[0, 1] * m[1, 0]
    return np.array([[m[1, 1], -m[0, 1]], [-m[1, 0], m[0, 0]]]) / det


def to_time(x):
    return np.fft.fft(x, axis=-1) * DW / (2 * np.pi)


def to_energy(x):
    return np.fft.ifft(x, axis=-1) * 2 * np.pi / DW


def solve(model, kt, bias, start=None, collisions=True):
    """Steady state with chemical potentials +bias/2 (left), -bias/2 (right)."""
    h, gam_l, gam_r, u = model
    n = len(h)
    f_l = expit(-(W - bias / 2) / kt)
    f_r = expit(-(W + bias / 2) / kt)
    gl, gr = gam_l[:, :, None], gam_r[:, :, None]
    unit = np.eye(n)[:, :, None]
    if start is None:
        zero = np.zeros((n, n, N_GRID), complex)
        state = [np.full(n, 0.5), zero, zero, zero]
    else:
        state = start
    tail = np.diag(gam_l + gam_r) / (2 * np.pi * HALF_BAND)
    for _ in range(300):
        occ, s_in, s_out, s_ret = state
        h_mean = (h + np.diag(u * occ))[:, :, None]
        g = inverse(W * unit - h_mean + 0.5j * (gl + gr) - s_ret)
        gd = dagger(g)
        filled = mul(mul(g, f_l * gl + f_r * gr + s_in), gd)
        empty = mul(mul(g, (1 - f_l) * gl + (1 - f_r) * gr + s_out), gd)
        new_occ = np.einsum('iiw->i', filled).real * DW / (2 * np.pi) + tail
        if collisions:
            ft, et = to_time(filled), to_time(empty)
            in_t = u**2 * ft**2 * et.conj()
            out_t = u**2 * et**2 * ft.conj()
            new = [new_occ, to_energy(in_t), to_energy(out_t),
                   to_energy(-1j * STEP * (in_t + out_t))]
        else:
            new = [new_occ, s_in, s_out, s_ret]
        error = max(np.abs(a - b).max() for a, b in zip(new, state))
        if error < 1e-11:
            break
        state = [0.3 * a + 0.7 * b for a, b in zip(state, new)]
    assert error < 1e-11, "self-consistency not reached"

    def contact_sum(gam, x):
        return np.einsum('ij,jiw->w', gam, x).real

    spectral = 1j * (g - gd)
    trans = contact_sum(gam_l, mul(mul(g, gr + 0 * g), gd))
    b_coll = f_l * s_out - (1 - f_l) * s_in
    return dict(
        state=state, g=g, spectral=spectral, trans=trans, occ=new_occ,
        gamma_int=(s_in + s_out),
        i_left=DW * np.sum(contact_sum(gam_l, f_l * spectral - filled)),
        i_right=DW * np.sum(contact_sum(gam_r, f_r * spectral - filled)),
        i_trace=DW * np.sum((f_l - f_r) * trans),
        i_coll=DW * np.sum(contact_sum(gam_l, mul(mul(g, b_coll), gd))))


def conductance(model, kt, bias, start):
    """Part of I/V even in V: Meir-Wingreen, trace part, collision part."""
    plus = solve(model, kt, bias, start)
    minus = solve(model, kt, -bias, start)
    for r in (plus, minus):
        assert abs(r['i_left'] + r['i_right']) < 1e-8
        assert abs(r['i_left'] - r['i_trace'] - r['i_coll']) < 1e-8
    return [(plus[k] - minus[k]) / (2 * bias)
            for k in ('i_left', 'i_trace', 'i_coll')]


def thermal_mean(values, kt):
    f = expit(-W / kt)
    return DW * np.sum(f * (1 - f) / kt * values)


# ---------------- two coupled sites, each with its own lead ----------------
U, HOP = 0.8, 0.2
LEVELS = (-0.5, -0.2)
GAM_L, GAM_R = 0.8, 0.6
double_dot = (np.array([[LEVELS[0], HOP], [HOP, LEVELS[1]]]),
              np.diag([GAM_L, 0.0]), np.diag([0.0, GAM_R]), U)
SMALL_BIAS = 0.001
temps = [0.06, 0.09, 0.12, 1.0]
rows, equilibria = [], []
start = None
for temp in temps:
    eq = solve(double_dot, KB * temp, 0.0, start)
    start = eq['state']
    g_mw, g_tr, g_coll = conductance(double_dot, KB * temp, SMALL_BIAS, start)
    g_eq = thermal_mean(eq['trans'], KB * temp)
    # the trace part of the biased runs must agree with equilibrium G alone
    assert abs(g_tr - g_eq) < 1e-4
    rows.append((g_mw, g_eq, g_mw - g_eq, eq['trans'][0]))
    equilibria.append(eq)
rows = np.array(rows)

# zero-temperature limits from three low temperatures, series in T^2
t2 = np.array(temps[:3])**2
series = np.vander(t2, 3, increasing=True)
g_mw_zero = np.linalg.solve(series, rows[:3, 0])[0]
g_trace_zero = np.linalg.solve(series, rows[:3, 3])[0]
# tolerance: remaining T^6 terms and the small finite bias
assert abs(g_mw_zero - g_trace_zero) < 1e-4
assert rows[2, 2] > 5e-4       # the missing part is well above that tolerance
power_t = np.log(rows[2, 2] / rows[0, 2]) / np.log(temps[2] / temps[0])
assert 1.8 < power_t < 2.2     # next order in T shifts the apparent power

# Collision width at E_F against the phase-space law. The law is the leading
# term at low T, so the ratio of the two is taken to T = 0 as a series in T^2.
kt0 = KB * temps[0]
rates = []
for site in range(2):
    ratios = []
    for temp, eq in zip(temps[:3], equilibria):
        rho = eq['spectral'][site, site, 0].real / (2 * np.pi)
        formula = np.pi * U**2 * rho**3 * (np.pi * KB * temp)**2
        computed = eq['gamma_int'][site, site, 0].real
        ratios.append(computed / formula)
        if temp == temps[0]:
            lowest = (rho, computed, formula)
    ratio_zero = np.linalg.solve(series, np.array(ratios))[0]
    assert abs(ratio_zero - 1) < 0.03
    rates.append((lowest, ratios, ratio_zero))

# Hartree-Fock Green function in the same trace, for contrast
hf = solve(double_dot, kt0, 0.0, collisions=False)
g_hf = hf['trans'][0]
assert abs(g_hf - g_trace_zero) > 1e-3

# finite bias at the lowest temperature
biases = [0.03, 0.06, 0.2]
bias_rows = [conductance(double_dot, kt0, v, equilibria[0]['state'])
             for v in biases]
base = conductance(double_dot, kt0, SMALL_BIAS, equilibria[0]['state'])[2]
power_v = np.log2((bias_rows[1][2] - base) / (bias_rows[0][2] - base))
assert 1.8 < power_v < 2.2     # next order in V shifts the apparent power

# ---------------- one level at half filling ----------------
U1, GL1, GR1 = 0.6, 0.4, 0.2
one_level = (np.array([[-U1 / 2]]), np.array([[GL1]]), np.array([[GR1]]), U1)
one_rows = []
for temp in (temps[0], 2 * temps[0]):
    eq1 = solve(one_level, KB * temp, 0.0)
    one = conductance(one_level, KB * temp, SMALL_BIAS, eq1['state'])
    g_spectral = thermal_mean(GL1 * GR1 / (GL1 + GR1)
                              * eq1['spectral'][0, 0].real, KB * temp)
    assert abs(one[0] - g_spectral) < 5e-5
    missing = one[2] / one[1]
    predicted = 4 / 3 * eq1['gamma_int'][0, 0, 0].real / (GL1 + GR1)
    one_rows.append((temp, one[0], g_spectral, missing, predicted))
# leading-order law: ratio taken to T = 0 from T and 2T
one_ratio = [r[3] / r[4] for r in one_rows]
one_ratio_zero = (4 * one_ratio[0] - one_ratio[1]) / 3
assert abs(one_ratio_zero - 1) < 0.03

# ---------------- degenerate ground state: frozen charge 0 or 1 ------------
# The level sits at -U/2 or +U/2 with equal weight; each case is free.
gam1 = GL1 + GR1
g_cases = [1 / (-shift + 0.5j * gam1) for shift in (-U1 / 2, U1 / 2)]
true_deg = np.mean([GL1 * GR1 * abs(x)**2 for x in g_cases])
g_mean = np.mean(g_cases)
trace_deg = GL1 * GR1 * abs(g_mean)**2
mw_deg = GL1 * GR1 / gam1 * (-2 * g_mean.imag)
gamma_deg = -2 * (0.5j * gam1 - 1 / g_mean).imag
assert abs(mw_deg - true_deg) < 1e-12
assert abs(trace_deg / true_deg - gam1**2 / (gam1**2 + U1**2)) < 1e-12
assert gamma_deg > 0.1

# ---------------- sizes of neglected effects, rough GaAs values ------------
MASS, EPS_R, SIZE_NM, DENSITY_CM2 = 0.067, 12.9, 100.0, 3e11
mass = MASS * sc.m_e
size = SIZE_NM * 1e-9
to_mev = 1e3 / sc.e
spacing = 2 * np.pi * sc.hbar**2 / (mass * size**2) * to_mev
repulsion = sc.e**2 / (4 * np.pi * sc.epsilon_0 * EPS_R * size) * to_mev
fermi = np.pi * sc.hbar**2 * DENSITY_CM2 * 1e4 / mass * to_mev
coupling = U / (np.pi * GAM_R / 2)
g0 = 2 * sc.e**2 / sc.h * 1e6

print("DOUBLE DOT (conductances G in 2e^2/h unless stated)")
print(f"U = {U} meV, hopping = {HOP} meV, levels = {LEVELS} meV")
print(f"Gamma_L = {GAM_L} meV, Gamma_R = {GAM_R} meV")
print(f"linear-response bias = {SMALL_BIAS*1e3:.1f} uV")
print(f"occupation per spin at {temps[0]} K: site 1 {equilibria[0]['occ'][0]:.4f},"
      f" site 2 {equilibria[0]['occ'][1]:.4f}")
for temp, r in zip(temps, rows):
    print(f"T = {temp:.2f} K, kT = {KB*temp:.5f} meV: Meir-Wingreen G {r[0]:.6f},"
          f" trace G {r[1]:.6f}")
    print(f"   missing G {r[2]:.6f} = {100*r[2]/r[0]:.3f} % of G;"
          f" trace at E_F {r[3]:.6f}")
print(f"T -> 0 Meir-Wingreen G = {g_mw_zero:.6f}")
print(f"T -> 0 trace at E_F   = {g_trace_zero:.6f}")
print(f"difference of the two = {g_mw_zero-g_trace_zero:.1e}")
print(f"T -> 0 conductance = {g_mw_zero*g0:.3f} uS (2e^2/h = {g0:.3f} uS)")
print(f"trace with Hartree-Fock G^r at {temps[0]} K = {g_hf:.6f}")
print(f"power of T in missing G = {power_t:.3f}")
for i, (lowest, ratios, ratio_zero) in enumerate(rates):
    print(f"site {i+1}, {temps[0]} K: rho(E_F) {lowest[0]:.4f} /meV, collision"
          f" width {lowest[1]*1e3:.4f} ueV, leading law {lowest[2]*1e3:.4f} ueV")
    print("   width/law at 0.06, 0.09, 0.12 K: "
          + ", ".join(f"{x:.4f}" for x in ratios)
          + f"; T -> 0: {ratio_zero:.4f}")
print(f"FINITE BIAS at {temps[0]} K (I/V, part even in V)")
print(f"linear limit: collision part {base:.6f}")
for v, r in zip(biases, bias_rows):
    print(f"V = {v*1e3:.0f} uV: I/V {r[0]:.6f}, trace part {r[1]:.6f},"
          f" collision part {r[2]:.6f} = {100*r[2]/r[0]:.3f} %")
print(f"power of V in added collision part = {power_v:.3f}")
print(f"ONE LEVEL: U = {U1} meV, Gamma_L = {GL1} meV, Gamma_R = {GR1} meV")
for temp, g_one, g_spec, missing, predicted in one_rows:
    print(f"T = {temp:.2f} K: Meir-Wingreen G {g_one:.6f},"
          f" from spectral function {g_spec:.6f}")
    print(f"   missing/trace {missing:.6f}, 4/3 gamma/Gamma {predicted:.6f}")
print(f"ratio of the last two for T -> 0 = {one_ratio_zero:.4f}")
print("FROZEN CHARGE, same U and Gammas, T = 0 (spinless, G in e^2/h)")
print(f"true G {true_deg:.6f}, trace G {trace_deg:.6f},"
      f" ratio {trace_deg/true_deg:.4f}")
print(f"collision width at E_F = {gamma_deg:.4f} meV")
print("NEGLECTED EFFECTS, rough GaAs values")
print(f"mass {MASS} m_e, permittivity {EPS_R}, dot size and distance"
      f" {SIZE_NM:.0f} nm, density {DENSITY_CM2:.0e} /cm2")
print(f"mean orbital level spacing at high energy = {spacing:.2f} meV")
print(f"unscreened interdot repulsion (point charges) = {repulsion:.2f} meV")
print(f"lead Fermi energy (band taken as infinite) = {fermi:.1f} meV")
print(f"expansion parameter 2U/(pi Gamma_R) = {coupling:.2f},"
      f" cubed = {coupling**3:.2f}")
print("PASS")
```

Output:

```
DOUBLE DOT (conductances G in 2e^2/h unless stated)
U = 0.8 meV, hopping = 0.2 meV, levels = (-0.5, -0.2) meV
Gamma_L = 0.8 meV, Gamma_R = 0.6 meV
linear-response bias = 1.0 uV
occupation per spin at 0.06 K: site 1 0.5443, site 2 0.4075
T = 0.06 K, kT = 0.00517 meV: Meir-Wingreen G 0.694033, trace G 0.693697
   missing G 0.000336 = 0.048 % of G; trace at E_F 0.694266
T = 0.09 K, kT = 0.00776 meV: Meir-Wingreen G 0.693067, trace G 0.692312
   missing G 0.000755 = 0.109 % of G; trace at E_F 0.693590
T = 0.12 K, kT = 0.01034 meV: Meir-Wingreen G 0.691719, trace G 0.690380
   missing G 0.001338 = 0.193 % of G; trace at E_F 0.692647
T = 1.00 K, kT = 0.08617 meV: Meir-Wingreen G 0.555161, trace G 0.505327
   missing G 0.049833 = 8.976 % of G; trace at E_F 0.592592
T -> 0 Meir-Wingreen G = 0.694807
T -> 0 trace at E_F   = 0.694808
difference of the two = -8.6e-07
T -> 0 conductance = 53.834 uS (2e^2/h = 77.481 uS)
trace with Hartree-Fock G^r at 0.06 K = 0.667176
power of T in missing G = 1.994
site 1, 0.06 K: rho(E_F) 0.5876 /meV, collision width 0.1080 ueV, leading law 0.1077 ueV
   width/law at 0.06, 0.09, 0.12 K: 1.0030, 1.0029, 1.0039; T -> 0: 1.0035
site 2, 0.06 K: rho(E_F) 0.7279 /meV, collision width 0.2046 ueV, leading law 0.2046 ueV
   width/law at 0.06, 0.09, 0.12 K: 1.0004, 0.9995, 0.9986; T -> 0: 1.0012
FINITE BIAS at 0.06 K (I/V, part even in V)
linear limit: collision part 0.000338
V = 30 uV: I/V 0.692803, trace part 0.692134, collision part 0.000669 = 0.097 %
V = 60 uV: I/V 0.689147, trace part 0.687482, collision part 0.001666 = 0.242 %
V = 200 uV: I/V 0.645213, trace part 0.630614, collision part 0.014599 = 2.263 %
power of V in added collision part = 2.003
ONE LEVEL: U = 0.6 meV, Gamma_L = 0.4 meV, Gamma_R = 0.2 meV
T = 0.06 K: Meir-Wingreen G 0.886961, from spectral function 0.886964
   missing/trace 0.000785, 4/3 gamma/Gamma 0.000785
T = 0.12 K: Meir-Wingreen G 0.881453, from spectral function 0.881455
   missing/trace 0.003033, 4/3 gamma/Gamma 0.003063
ratio of the last two for T -> 0 = 1.0024
FROZEN CHARGE, same U and Gammas, T = 0 (spinless, G in e^2/h)
true G 0.444444, trace G 0.222222, ratio 0.5000
collision width at E_F = 0.6000 meV
NEGLECTED EFFECTS, rough GaAs values
mass 0.067 m_e, permittivity 12.9, dot size and distance 100 nm, density 3e+11 /cm2
mean orbital level spacing at high energy = 0.71 meV
unscreened interdot repulsion (point charges) = 1.12 meV
lead Fermi energy (band taken as infinite) = 10.7 meV
expansion parameter 2U/(pi Gamma_R) = 0.85, cubed = 0.61
PASS
```
